# Pair statistics of nuclear-spin decoherence: SiC divacancies against diamond NV centres

## 1. Definitions and conventions

An electron spin at a defect is used as a qubit with the levels \(m=0\) and \(m=+1\). The field \(B\) lies along the defect axis \(z\), a [111] direction. The surrounding nuclei have spin 1/2: 13C in diamond, 29Si and 13C in SiC. The Hahn echo consists of free evolution for \(\tau\), a \(\pi\) pulse that exchanges the two electron levels, and another \(\tau\). The echo time is \(t=2\tau\), and \(T_2\) is the time at which the echo, averaged over random isotope placements, has fallen to \(1/e\).

Energies are divided by \(h\) and given in kHz. Each nucleus has \(g_i=\gamma_i/2\pi\), with rough inputs 10.708 MHz/T for 13C and −8.465 MHz/T for 29Si. The opposite signs will matter. "Like" pairs are of one isotope; "unlike" pairs are 29Si–13C.

The electron is a point dipole at the vacancy, which for the divacancy is the silicon vacancy. A nucleus at distance \(R\) and polar angle \(\Theta\) is shifted, when \(m=1\), by \(A_iI_{iz}\) with

\[
A_i=\frac{\mu_0 h\,g_e g_i}{4\pi R_i^3}\,(1-3\cos^2\Theta_i),\qquad g_e<0 .
\]

Keeping this \(I_z\) part alone requires a field strong enough to hold the nuclear axes along \(z\); section 6 sizes that condition. Nuclei are unpolarized, since the 13C Zeeman energy is \(2\times10^{-5}\) of \(kT\) at 5 K and 200 mT. The nitrogen nucleus of the NV centre is left out.

Two causes of a longer echo in SiC suggest themselves: a field decouples 29Si from 13C, and like spins sit farther apart. The second holds for the shortest possible distance, yet SiC has more like pairs within 0.8 nm than diamond, and a third cause, the smaller moment of 29Si, is as large as the others.

## 2. What one pair does to the echo

For nuclei separated by \(r\) along the unit vector \(\mathbf n\), at angle \(\theta\) to \(z\),

\[
\frac{H_{12}}{h}=d\,[\mathbf I_1\!\cdot\!\mathbf I_2-3(\mathbf I_1\!\cdot\!\mathbf n)(\mathbf I_2\!\cdot\!\mathbf n)],\qquad d=\frac{\mu_0 h g_1g_2}{4\pi r^3}.
\]

Insert \(\mathbf I\cdot\mathbf n=\cos\theta\, I_z+\tfrac12\sin\theta\,(e^{-i\varphi}I_++e^{i\varphi}I_-)\). The term \(I_{1+}I_{2-}\) receives \(\tfrac12\) from the scalar product and \(-\tfrac34\sin^2\theta\) from the second part. The term \(I_{1+}I_{2+}\) comes from the second part alone. The matrix elements are therefore

\[
v_{\rm ff}=-\tfrac d4(1-3\cos^2\theta),\qquad |v_{\rm df}|=\tfrac{3|d|}4\sin^2\theta .
\]

The flip-flop (ff) connects \(\uparrow\downarrow\) with \(\downarrow\uparrow\); the double flip (df) connects \(\uparrow\uparrow\) with \(\downarrow\downarrow\). Terms that flip one nucleus are detuned by a full nuclear Zeeman energy and are dropped.

Each channel is a two-level system. Apart from a constant that is the same for both \(m\),

\[
H_m/h=v\sigma_x+\tfrac12\varepsilon_m\sigma_z=h_m\,\mathbf n_m\!\cdot\!\boldsymbol\sigma,\qquad h_m^2=v^2+\tfrac14\varepsilon_m^2,
\]

\[
\varepsilon_m^{\rm ff}=-(g_1-g_2)B+m(A_1-A_2),\qquad \varepsilon_m^{\rm df}=-(g_1+g_2)B+m(A_1+A_2).
\]

Let \(U_m=\cos\phi_m-i\,\mathbf n_m\!\cdot\!\boldsymbol\sigma\sin\phi_m\) with \(\phi_m=2\pi h_m\tau\). One electron branch applies \(U_1U_0\) to the nuclei, the other \(U_0U_1\), and the echo is their normalized overlap. Using \((\mathbf a\cdot\boldsymbol\sigma)(\mathbf b\cdot\boldsymbol\sigma)=\mathbf a\cdot\mathbf b+i(\mathbf a\times\mathbf b)\cdot\boldsymbol\sigma\),

\[
U_1U_0=P-i(\mathbf Q+\mathbf C)\cdot\boldsymbol\sigma,\qquad U_0U_1=P-i(\mathbf Q-\mathbf C)\cdot\boldsymbol\sigma,
\]

where

\[
\begin{aligned}
P&=\cos\phi_0\cos\phi_1-\mathbf n_0\!\cdot\!\mathbf n_1\sin\phi_0\sin\phi_1,\\
\mathbf Q&=\mathbf n_1\cos\phi_0\sin\phi_1+\mathbf n_0\sin\phi_0\cos\phi_1,\\
\mathbf C&=\mathbf n_1\times\mathbf n_0\,\sin\phi_0\sin\phi_1 .
\end{aligned}
\]

Since \(\mathbf Q\perp\mathbf C\), unitarity gives \(P^2+Q^2+C^2=1\). The overlap is

\[
\tfrac12{\rm Tr}[(U_0U_1)^\dagger U_1U_0]=P^2+Q^2-C^2=1-2C^2 .
\]

An unpolarized pair is in either channel with probability 1/2, which cancels the factor 2. With \(|\mathbf n_0\times\mathbf n_1|=|v(\varepsilon_1-\varepsilon_0)/2|/(h_0h_1)\), the pair echo is \(1-x_{\rm ff}-x_{\rm df}\), where each channel contributes

\[
x=\left[\frac{v(\varepsilon_1-\varepsilon_0)}{2h_0h_1}\right]^2\sin^2(2\pi h_0\tau)\,\sin^2(2\pi h_1\tau).
\]

A loss needs both a mutual flip, \(v\neq0\), and an electron that changes the splitting, \(\varepsilon_1\neq\varepsilon_0\).

This formula was tested against propagation with the full dipolar tensor. For a 13C pair 0.154 nm apart at \(\theta=20^\circ\), 200 mT and shifts of 3 and 1 kHz, the largest error in the echo was \(1.4\times10^{-6}\), with losses up to 0.51.

## 3. Like pairs: two limits

For equal nuclei the flip-flop has \(\varepsilon_0=0\) and \(\varepsilon_1=\Delta=A_1-A_2\). The double flip is detuned by twice the Zeeman energy and is negligible at 200 mT.

**Short times.** Replacing both sines by their arguments cancels \(h_0h_1\):

\[
x\simeq(2\pi)^4v^2(\Delta/2)^2\tau^4 .
\]

Because \(v\propto g^2\) and \(\Delta\propto g\), this scales as \(g^6\). Replacing 13C by 29Si at fixed positions reduces it to \((8.465/10.708)^6=0.244\).

**Weak flip-flop, resolved shift.** Near \(T_2\) many pairs have \(2\pi|v|\tau\ll1\) but \(|\Delta|\gg|v|\). Then \(h_1\simeq|\Delta|/2\) and

\[
x\simeq(2\pi v\tau)^2\sin^2(\pi\Delta\tau).
\]

The sum over positions of the pair can be scaled. For \(R\gg r\), \(\Delta\) is the difference of a \(1/R^3\) function over the distance \(r\), so \(\Delta\propto gr/R^4\). The volume in which \(|\Delta|\tau\) exceeds a fixed number grows as \(R^3\propto(gr\tau)^{3/4}\). Beyond it, \(\sin^2(\pi\Delta\tau)\propto R^{-8}\), so the outer region converges. With \(v^2\propto g^4/r^6\), the summed loss of pairs of length \(r\) obeys

\[
S_r\propto N(r)\,g^{19/4}\,\tau^{11/4}\,r^{-21/4},
\]

where \(N(r)\) is their number per volume. Two consequences follow in this regime.

- At fixed positions, \(T_2\propto g^{-19/11}\). The moment ratio 0.79 lengthens \(T_2\) by a factor of about 1.50.
- For randomly placed spins \(N(r)\propto r^2dr\), and \(\int r^{2-21/4}dr\propto r_{\min}^{-9/4}\). The sum is dominated by the closest pairs, until they become so strong that \(\sin^2(2\pi v\tau)\) saturates.

## 4. From pairs to statistics

Treating the pairs as independent factors, the echo is the product of \(1-x_{ij}\) over all pairs. If site \(i\) holds the isotope with probability \(p_i\), and occupied pairs are treated as statistically independent,

\[
\langle L\rangle\simeq\prod_{i<j}(1-p_ip_jx_{ij})\simeq e^{-S},\qquad S=\sum_{i<j}p_ip_jx_{ij}.
\]

The last step uses \(p_ip_jx_{ij}\ll1\). Pairs that share a site are in fact correlated, so the formula needs a test. At \(t=0.9\) ms, for like pairs shorter than 0.6 nm within 3.5 nm of the electron, \(e^{-S}\) is 0.389 in diamond and 0.747 in SiC. The mean echoes of 160 random placements are 0.397 and 0.743.

## 5. The example: counting and weighing like pairs

The model uses cubic SiC and diamond with rough lattice constants 0.436 and 0.3567 nm, and rough abundances 4.7 % for 29Si and 1.1 % for 13C. The field is 200 mT. A cubic cell holds eight atoms, so diamond has \(8\times0.011/0.3567^3=1.94\) spins per nm³. SiC has \(4\times0.047/0.436^3=2.27\) of 29Si and 0.53 of 13C, together 1.44 times as many as diamond.

Like pairs per nm³, counted from the lattice:

| Pair length below | Diamond | SiC |
|---|---:|---:|
| 0.305 nm | 0.299 | 0 |
| 0.5 nm | 0.917 | 1.012 |
| 0.8 nm | 4.05 | 4.84 |

SiC has more like pairs within 0.5 nm and within 0.8 nm. What it lacks is the short end. Each isotope occupies one sublattice, whose nearest sites are 0.308 nm apart, whereas two 13C nuclei in diamond can be 0.154 nm apart.

The short end carries most of the weight. For the closest 13C pair \(d=2.06\) kHz. A bond inclined to the axis has \(\cos^2\theta=1/9\), so \(|v|=d/6=0.34\) kHz, and at \(\tau=0.45\) ms the flip factor \(\sin^2(2\pi v\tau)\) is 0.68. For the closest 29Si pair \(d=0.162\) kHz. The possible directions have \(\cos^2\theta=0\) or \(2/3\), so \(|v|=d/4=0.041\) kHz and the factor is 0.013.

At \(t=0.9\) ms the pair sums are \(S=0.943\) in diamond and 0.292 in SiC. Pairs below 0.305 nm, which are the first, second and third neighbours, are a minority by number but supply 85 % of the diamond value, or 0.80; the second neighbours weigh about as much as the first. The remaining 0.14 is less than the SiC sum: if only pairs longer than 0.305 nm are counted, SiC is the noisier host.

The SiC sum also checks the scaling of section 3. With \(S\propto t^{11/4}\), it reaches one at \(0.9\times(1/0.292)^{4/11}=1.41\) ms. The full average, taken with a radius of 5 nm and a cutoff of 0.8 nm, gives \(T_2=1.36\) ms. Most of the gap comes from the smaller radius and cutoff of the sum: with the same pairs in both, the two values agree within about 1 %.

## 6. The field and the unlike pairs

Because \(g_{\rm C}\) and \(g_{\rm Si}\) have opposite signs, the flip-flop of an unlike pair is the far-detuned channel. At 200 mT its detuning is 3835 kHz, while that of the double flip is \((10.708-8.465)\times200=449\) kHz. The double flip therefore sets the field needed for decoupling.

When the hyperfine shifts are small beside this detuning \(\varepsilon\), and \(|v|\) is too, \(h_0\simeq h_1\simeq|\varepsilon|/2\) and

\[
x_{\rm df}\lesssim\frac{4v^2(A_1+A_2)^2}{\varepsilon^4}\propto B^{-4}.
\]

The exception is a pair near the defect whose shifts cancel the detuning in \(m=1\). Such a resonance can restore a large loss. In a test at 20 mT with chosen shifts of 30 kHz (13C) and 14.9 kHz (29Si), a pair 0.189 nm apart at \(70^\circ\) lost up to 0.88 of its echo, and the formula agreed with full propagation within \(1.5\times10^{-4}\).

Adding unlike pairs to the like-pair bath of SiC gives:

| Field (mT) | \(T_2\) (ms) |
|---:|---:|
| 0 | 0.350 |
| 0.1 | 0.383 |
| 1 | 1.214 |
| 10 | 1.360 |
| 200 | 1.362 |

The scale is understandable. Scaling the 2.06 kHz coupling by moment and distance gives \(|d|=0.89\) kHz for nearest Si–C neighbours, hence \(2|v_{\rm df}|\le1.3\) kHz. The detuning is 0.22 kHz at 0.1 mT and 2.2 kHz at 1 mT. This gives the scale only. At 0 and 0.1 mT the flip-flop channel still supplies the larger part of the unlike loss, and the double flip dominates from 1 mT on. Between 0.1 and 10 mT more than 90 % of the double-flip loss comes from pairs with \(|A_1+A_2|>|\varepsilon|/2\), so the \(B^{-4}\) bound does not describe the table.

The low-field entries show only what the unlike pairs add to the flip-flops of like pairs. They do not predict a real echo. Near zero field the double flips of like pairs and the dipolar terms that flip a single nucleus are no longer detuned, yet both are left out, and the nuclear axes are not held along \(z\) there. A transverse hyperfine part \(A_\perp\) tilts a nucleus when \(m=1\). The overlap formula of section 2 then gives a time-averaged loss \(\tfrac12A_\perp^2/[(A-gB)^2+A_\perp^2]\), since the two \(\sin^2\) factors, when their frequencies differ, average independently to 1/2 each. Summed with occupation probabilities over SiC nuclei beyond 0.5 nm, this is 1.36 at 10 mT, 0.28 at 30 mT and 0.005 at 200 mT. Holding the axes thus requires a larger field than decoupling the isotopes.

## 7. Weighing the contributions

The averaged echoes, with statistical errors from the 160 placements, give \(T_2=0.906\pm0.014\) ms for diamond and \(1.362\pm0.006\) ms for SiC, a ratio of \(1.50\pm0.02\). Replacing one feature at a time leads from one host to the other:

| Bath | \(T_2\) (ms) | Factor |
|---|---:|---:|
| Diamond | 0.906 | |
| SiC sites and abundances, one common species with the 13C moment | 0.679 | 0.75 |
| The two sublattices decoupled | 0.940 | 1.39 |
| True 29Si moment | 1.362 | 1.45 |

The first step is the penalty for more spins, combined with the change of lattice. Decoupling repays it: at equal moments SiC and diamond differ by a few per cent (4 % here, about 6 % with other placements). Nearly all of the final advantage then appears when 29Si receives its true, smaller moment. The factor 1.45 is close to the estimate 1.50, which assumed that every moment is scaled, whereas here 13C keeps its own. The factors belong to this order of replacement; another order could divide the total differently.

Spacing needs its own comparison. Keep the densities, the moments and the decoupling of SiC, but spread each isotope over both sublattices. Like pairs can then be 0.189 nm apart, and \(T_2\) falls to \(1.034\pm0.014\) ms. Confinement to one sublattice is therefore worth a factor 1.32. It is not a fourth factor for the table, since the table's steps already contain the sublattice structure.

Diamond gives the complementary evidence. With its pairs below 0.305 nm switched off and all else fixed, its \(T_2\) rises to 1.71 ms, above that of SiC. Without the 13C pairs of its first three neighbour shells, diamond would not be behind.

## 8. Reliability and the real defects

Reducing the bath radius from 5 to 4 nm changes the SiC value to 1.374 ms, and reducing the pair cutoff from 0.8 to 0.6 nm changes it to 1.380 ms, both about 1 %. Enlarging them to 7 nm and 1.2 nm lowers \(T_2\) by about 0.026 ms in SiC, 0.011 ms in diamond and 0.007 ms for the zero-field entry, so the third decimal of the echo times is not converged and the quoted errors are statistical only. Removing all nuclei within 0.5 nm, where the point dipole is least trustworthy, gives 1.365 ms for SiC and 0.909 ms for diamond. The product of pairs was compared with exact propagation for 20 clusters of six 29Si nuclei, each built around the most damaging pair, at \(t=T_2\). The mean loss was 0.048 and the mean absolute error 0.0007. This does not test larger clusters or diamond. Nor does it contain the \(I_zI_z\) coupling of unlike spins, which survives at any field and detunes the like pairs; with the unlike spins frozen it lengthens the SiC value by about 1 %. At 200 mT, coupling mediated by the electron is of the order of 0.1 Hz or less for two nuclei 1 nm from it, for a rough zero-field splitting of 1.3 GHz, against 162 Hz for the closest 29Si pair. It grows near the crossing of \(m=0\) and \(m=-1\), at about 46 mT for this splitting, and reaches a few hertz at 50 mT.

Measured echo times in good natural material are roughly 1 ms for divacancies and somewhat below 1 ms for NV centres, so the model has the right size and order. Divacancies in hexagonal polytypes such as 4H were not computed. At fields of 10 to 30 mT, well below the 200 mT used here, the modulation of section 6 is visible. The model also assumes that there are no other electron spins. At a density \(n\) of about \(2\times10^{15}\) cm⁻³, the dipolar coupling at the distance \(n^{-1/3}\), with angular and spin factors left out, produces one radian of phase within the SiC \(T_2\); at ten times that density it does so within 0.14 ms. This is a scale and not a safe limit, because closer spins and the sum over many spins can make the phase larger. If the pulse does not flip those spins, the echo removes the static part of this phase, and the actual shortening depends on how fast those spins flip. Spin-lattice relaxation, also omitted, can shorten both times on warming. The ranking found here applies to natural isotopic composition, few stray electron spins, and a field that holds the nuclear axes and lies away from the crossing of the electron levels. The full set of values is in the numerical output.

## Calculated quantities

```
lattice constants diamond, SiC: 0.3567, 0.436 nm
abundance 13C, 29Si: 1.1, 4.7 %
g of 13C, 29Si: 10.708, -8.465 MHz/T
field: 200 mT; placements: 160
bath radius, pair cutoff: 5.0, 0.8 nm
spin density diamond 13C: 1.94 nm^-3
spin density SiC 29Si, 13C: 2.27, 0.53 nm^-3
closest like pair diamond: 0.154 nm
closest like pair SiC: 0.308 nm
like pairs under 0.305 nm, diamond, SiC: 0.299, 0.000 nm^-3
like pairs under 0.5 nm, diamond, SiC: 0.917, 1.012 nm^-3
like pairs under 0.8 nm, diamond, SiC: 4.052, 4.835 nm^-3
dipolar d, closest 13C pair, diamond: 2.062 kHz
dipolar d, closest 29Si pair, SiC: 0.162 kHz
sixth power of moment ratio 29Si/13C: 0.244
pair formula error, like: 1.4e-06 (loss up to 0.51)
pair formula error, unlike: 1.5e-04 (loss up to 0.88)
short-time loss exact/law: 0.9968
pair sums S at t = 0.9 ms, radius 3.5 nm, cutoff 0.6 nm:
  diamond: S 0.943, sampled 0.933 +- 0.030
    share under 0.305 nm 85 %, exp(-S) 0.389, mean echo 0.397
  SiC: S 0.292, sampled 0.298 +- 0.005
    share under 0.305 nm 0 %, exp(-S) 0.747, mean echo 0.743
  scrambled: S 0.698, sampled 0.717 +- 0.025
    share under 0.305 nm 71 %, exp(-S) 0.498, mean echo 0.483
T2 diamond: 0.906 +- 0.014 ms
T2 SiC: 1.362 +- 0.006 ms; ratio 1.50
T2 SiC sites, one common species: 0.679 +- 0.012 ms
T2 sublattices decoupled, 13C moment: 0.940 +- 0.005 ms
chain of ratios: 0.75 (sites and density), 1.39 (decoupling), 1.45 (moment)
T2 SiC spins on both sublattices: 1.034 +- 0.014 ms
ratio due to spacing alone: 1.32
T2 diamond, pairs under 0.305 nm off: 1.713 +- 0.008 ms
unlike detuning at 200 mT: double flip 449, flip-flop 3835 kHz
T2 SiC with unlike pairs at 0.0 mT: 0.350 ms
T2 SiC with unlike pairs at 0.1 mT: 0.383 ms
T2 SiC with unlike pairs at 1.0 mT: 1.214 ms
T2 SiC with unlike pairs at 10.0 mT: 1.360 ms
T2 SiC with unlike pairs at 200.0 mT: 1.362 ms
summed axis-tilt modulation at 10 mT: 1.3603
summed axis-tilt modulation at 30 mT: 0.2841
summed axis-tilt modulation at 200 mT: 0.0054
six-spin clusters: mean loss 0.048, mean pair-product error 0.0007
T2 SiC with bath radius 4 nm: 1.374 ms
T2 SiC with pair cutoff 0.6 nm: 1.380 ms
T2 without nuclei inside 0.5 nm, SiC, diamond: 1.365, 0.909 ms
electron-mediated coupling at 1 nm (rough 1.3 GHz splitting): 0.057 Hz
13C Zeeman energy/kT at 5 K: 2.1e-05
stray electron spins that would matter: 2.2e+15 cm^-3
```
